\section*{A Steric Upper Bound on Growth per Cycle in Atomic Layer Deposition}

A wafer in a plasma-enhanced atomic layer deposition reactor is exposed in turn to a metal precursor and to a plasma. During the first exposure the precursor molecules react with the surface, lose some of their ligands and stay behind as fragments. The ligands still attached cover the surface around each metal atom and keep further molecules away, so uptake stops by itself. After a purge, the plasma removes the remaining ligands and restores a reactive surface. The thickness gained in one such round is the growth per cycle. If the blocking is a matter of size, the size of a fragment and the number of metal atoms it delivers should limit the growth per cycle, whatever the kinetics.

Let $N$ be the number of precursor molecules per unit area that are chemisorbed when the precursor exposure ends, and let $m$ be the mean number of metal atoms that each of them finally leaves in the film. Metal lost during the plasma step lowers $m$, which therefore cannot exceed the number of metal atoms in the molecule. Suppose that all deposited metal comes from these adsorbed molecules. A cycle then adds $mNA$ metal atoms to a flat area $A$. If the film contains $n_M$ metal atoms per unit volume and thickens by $g$, the same atoms number $n_M gA$. Equating the two counts and dividing by $n_M A$ gives
\begin{equation}
g=\frac{mN}{n_M}.
\label{eq:balance}
\end{equation}
The metal density follows from the mass density $\rho$ of the film. A volume $V$ has mass $\rho V$ and holds $\rho V/M_f$ formula units, where $M_f$ is the mass of one unit. With $\nu$ metal atoms in each unit,
\begin{equation}
n_M=\frac{\nu\rho}{M_f}.
\label{eq:density}
\end{equation}
Here $g$ refers to the metal-containing film. Oxide that an oxygen plasma grows by consuming the substrate adds thickness without deposited metal and must be subtracted before a measured thickness is compared with $g$.

It remains to limit $N$. Assume that the fragments form one layer and that each owns an area $s$ of the surface which no other fragment may enter. This is the retained footprint: it belongs to the fragment present at the end of the exposure. If a molecule splits on adsorption, $s$ and $m$ both refer to all its pieces together. The $NA$ separate areas fit into $A$, so $NAs\le A$, and
\begin{equation}
N\le\frac1s,\qquad g\le\frac{m}{s\,n_M}.
\label{eq:area}
\end{equation}
This holds for any shape of footprint, but it would be reached only if the footprints tiled the plane. Discs leave gaps, and for them the limit can be sharpened.

Let each footprint be a rigid disc of diameter $d$. Two discs do not overlap if their centres are at least $d$ apart. Take $n$ discs whose centres lie in a square of side $L$, and repeat the arrangement over the plane with period $L+d$ in both directions. Centres in different copies are separated by at least $d$, so the repeated arrangement is also free of overlap. Now add further discs, each with its periodic images, wherever one fits, until there is no room left. The process ends because each disc takes a finite part of the cell. The final number $n'$ per cell satisfies $n'\ge n$, so a limit on $n'$ is also a limit on $n$.

Join the centres into triangles in the following way. Lift each centre $(x,y)$ to the height $z=x^2+y^2$ and take the lower surface of the convex hull of the lifted points. Its flat faces, seen from above, cover the plane with polygons whose corners are the centres. A face lies in a plane $z=ax+by+c$, which meets the paraboloid where $x^2+y^2=ax+by+c$. This is a circle through the corners of the polygon, and points of the paraboloid above its interior lie below the plane. Since no lifted centre lies below a face of the lower hull, no centre lies inside the circle. Polygons with more than three corners are cut by diagonals, in the same way in every cell. The result is a Delaunay triangulation: every triangle has a circumscribed circle with no centre inside it.

Let $R$ be the radius of such a circle. Its midpoint is at least $R$ away from every disc centre. If $R$ were $d$ or more, another disc could be placed there, contrary to the construction. Hence $R<d$. Let $\alpha$ be the smallest angle of the triangle and $a$ the side opposite to it. The law of sines and $a\ge d$ give
\begin{equation}
\sin\alpha=\frac{a}{2R}\ge\frac{d}{2R}>\frac12 .
\end{equation}
The smallest angle of a triangle is at most $60^\circ$, so $30^\circ<\alpha\le60^\circ$. The middle angle is no smaller than $\alpha$ and also exceeds $30^\circ$. The largest angle $\theta$ is what remains of $180^\circ$, hence $60^\circ\le\theta<120^\circ$ and $\sin\theta\ge\sqrt3/2$. With $b$ and $c$ the two sides that enclose $\theta$, both at least $d$, the area of the triangle is
\begin{equation}
S=\frac12\,bc\sin\theta\ge\frac{\sqrt3}{4}\,d^2 .
\label{eq:triangle}
\end{equation}
The filling-up of holes is needed here. A triangle with two sides of length $d$ enclosing $150^\circ$ has an area of only $0.25\,d^2$, below $\sqrt3\,d^2/4=0.433\,d^2$. Its circumradius, however, is $1.93\,d$, which leaves room for another disc.

The number $T$ of triangles per cell follows from their angles. The angles at each centre add up to $2\pi$, and those in each triangle to $\pi$. Counting all angles in a cell both ways gives $2\pi n'=\pi T$, so $T=2n'$. The triangles fill the cell, and therefore
\begin{equation}
(L+d)^2\ge 2n'\,\frac{\sqrt3}{4}d^2=\frac{\sqrt3}{2}\,n'd^2
\ge\frac{\sqrt3}{2}\,nd^2 .
\end{equation}
Solving for $n$ and dividing by $L^2$ yields
\begin{equation}
\frac{n}{L^2}\le\frac{2}{\sqrt3\,d^2}\left(1+\frac dL\right)^2 .
\label{eq:finite}
\end{equation}
The last factor describes discs that hang over the edge of the square. It is essential for small areas: a square of side $3d$ can hold the centres of 14 discs in a hexagonal patch, more than the value 10.39 obtained without the factor, but fewer than the 18.48 that (\ref{eq:finite}) allows. For $L\gg d$ the factor tends to one. Inserting the limit on $N$ into (\ref{eq:balance}) gives the steric bound
\begin{equation}
N\le\frac{2}{\sqrt3\,d^2},\qquad
g\le g_{\max}=\frac{2m}{\sqrt3\,d^2n_M}.
\label{eq:bound}
\end{equation}

The hexagonal lattice reaches this limit. Its rows have spacing $d$ along the row and are $\sqrt3\,d/2$ apart, so each disc owns the area $\sqrt3\,d^2/2$. The covered fraction is then $(\pi d^2/4)/(\sqrt3\,d^2/2)=\pi/(2\sqrt3)=0.907$. The inequalities of the proof were tested on four random packings in periodic squares of side $20d$, each filled until no disc fitted. The smallest triangle area was $0.446\,d^2$, the largest circumradius $0.9994\,d$ and the largest angle $115.5^\circ$, all within the limits derived above.

For small changes of the parameters, the logarithm of (\ref{eq:bound}) gives
\begin{equation}
\frac{\delta g_{\max}}{g_{\max}}=\frac{\delta m}{m}
-2\,\frac{\delta d}{d}-\frac{\delta n_M}{n_M}.
\label{eq:sens}
\end{equation}
The diameter counts twice, so for equal relative errors it matters most. The same formula shows when a precursor with two metal atoms per molecule can help. For the same film, and with all metal retained, its bound is higher than that of a one-metal precursor if $2/d_2^2>1/d_1^2$, that is, if $d_2<\sqrt2\,d_1$. A larger molecule with twice the metal may thus raise the bound or lower it.

As an example, take round parameters in the regime of HfO$_2$ grown from a hafnium alkylamide and an oxygen plasma. The precursor has one Hf atom and four ligands. Let two ligands remain on the fragment, with $d=0.60$ nm, and let $m=1$. The film density is $9.7$ g/cm$^3$, the formula mass 210.484 u, and $\nu=1$. Equation (\ref{eq:density}) becomes
\begin{equation}
n_M=\frac{9.7\ \mathrm{g/cm^3}}{210.484\ \mathrm{g/mol}}
\times6.022\times10^{23}\ \mathrm{mol^{-1}}
=27.75\ \mathrm{nm^{-3}},
\end{equation}
where $1\ \mathrm{cm^{-3}}=10^{-21}\ \mathrm{nm^{-3}}$ has been used. Each fragment owns at least $\sqrt3\,(0.60\ \mathrm{nm})^2/2=0.3118$ nm$^2$, so at most 3.208 fragments fit on a square nanometre. The bound is
\begin{equation}
g_{\max}=\frac{3.208\ \mathrm{nm^{-2}}}{27.75\ \mathrm{nm^{-3}}}
=0.116\ \mathrm{nm\ per\ cycle},
\end{equation}
or 1.16 \AA\ per cycle. The weaker bound (\ref{eq:area}), with $s=\pi d^2/4$, gives 0.127 nm. For a two-metal precursor, the break-even footprint diameter is $\sqrt2\times0.60=0.849$ nm. A separate count of the mass in a hexagonal patch on a square of side $400d$ gives 0.1157 nm, against 0.1156 nm from (\ref{eq:bound}). The small excess is allowed by the edge factor in (\ref{eq:finite}), which is 0.5\,\% here.

The intact precursor is larger than the fragment, say 0.75 nm across. Putting this diameter into (\ref{eq:bound}) would give 0.074 nm per cycle, which is not an upper bound. Consider an intact molecule that lands beside fragments that have already lost ligands. Treated as a disc, it needs a distance of only $(0.75+0.60)/2=0.675$ nm to their centres. If fragments stay where they land, all centre distances are at least this large, and the packing argument applies with 0.675 nm in place of $d$:
\begin{equation}
g\le0.1156\ \mathrm{nm}\times\left(\frac{0.60}{0.675}\right)^2
=0.091\ \mathrm{nm}.
\label{eq:immobile}
\end{equation}
Molecules that land one after another on the sites of a hexagonal lattice with this spacing reach the limit, so 0.074 nm can indeed be exceeded. If the fragments can move on the surface and close up, the bound returns to 0.116 nm.

Neither limit says that ordered packing will occur. If discs of the final size land at random, stick where they land and are rejected when they overlap another, the surface jams with gaps too small for one more disc. In the four random packings the covered fraction was between 0.544 and 0.554, with a mean of 0.547. Relative to the hexagonal value this is $0.547/0.907=0.60$, and the growth per cycle falls to 0.070 nm. If the arriving molecule needs the distance of 0.675 nm found above, the same model gives $0.070\times(0.60/0.675)^2=0.055$ nm. Both values result from one particular adsorption model and are not a second upper bound.

Reactive sites, by contrast, do set a second upper bound. Suppose that every ligand released during adsorption uses up one surface hydroxyl group. With $r$ ligands released per molecule and $N_{\mathrm{OH}}$ groups per area, $rN\le N_{\mathrm{OH}}$, so that
\begin{equation}
g\le\frac{m}{n_M}\min\left(\frac{2}{\sqrt3\,d^2},
\frac{N_{\mathrm{OH}}}{r}\right).
\label{eq:sites}
\end{equation}
For $N_{\mathrm{OH}}=5$ nm$^{-2}$ and $r=2$, the site term is 2.5 nm$^{-2}$, and the limit drops to 0.090 nm per cycle. In this example, then, sites are scarcer than space. The two limits meet at $N_{\mathrm{OH}}=2\times3.208=6.42$ nm$^{-2}$; with more hydroxyl groups than that, and the other parameters unchanged, size is the tighter limit. For immobile fragments, with at most $2/(\sqrt3\times0.675^2)=2.53$ nm$^{-2}$, the crossover already lies at 5.07 nm$^{-2}$.

The steric bound depends strongly on the assumption that every fragment keeps two ligands. Were all fragments to lose one more and shrink to 0.45 nm, the steric bound would rise by the factor $(0.60/0.45)^2=1.78$ to 0.21 nm. If the extra ligand also consumes a hydroxyl group, then $r=3$, and the site limit falls to $(5/3)/27.75=0.060$ nm. Losing ligands makes room but uses sites, so the larger steric bound need not mean faster growth.

A surface may also carry both kinds of fragment. The mean disc area cannot simply be inserted into the hexagonal coverage 0.907, because discs of very different size can cover more. In a hexagonal layer of discs of diameter $d$, the middle of each gap is $d/\sqrt3$ from the three nearest centres. A small disc of diameter $(2/\sqrt3-1)d=0.155\,d$ fits there. There are two gaps per large disc, and the coverage becomes
\begin{equation}
\frac{\pi}{2\sqrt3}\left(1+2\times0.1547^2\right)=0.950 .
\end{equation}
This does not show that discs as similar as 0.45 and 0.60 nm can also exceed 0.907. Two limits are safe without deciding that question, as long as the discs do not overlap. Their total area cannot exceed the surface, so $N\le1/\bar s$, where $\bar s$ is the mean disc area. Also, all centres are at least the smallest diameter $d_{\min}$ apart, so $N\le2/(\sqrt3\,d_{\min}^2)$. The smaller of the two applies. If 30\,\% of the fragments have shrunk to 0.45 nm,
\begin{equation}
\bar s=0.70\times0.2827\ \mathrm{nm^2}+0.30\times0.1590\ \mathrm{nm^2}
=0.2456\ \mathrm{nm^2}.
\end{equation}
The first limit gives $N\le4.07$ nm$^{-2}$ and $g\le0.147$ nm; the second gives only $g\le0.21$ nm. The value 0.147 nm is 27\,\% above the bound for equal discs, but part of this comes from giving up the hexagonal argument. Against the corresponding area bound for equal discs, 0.127 nm, the rise is 15\,\%. A known result of Florian, not proved here, limits the coverage to that of the triangle formed by one largest and two smallest discs in mutual contact. For the ratio 0.75 this is 0.9085, so that $g\le0.9085\times0.147=0.133$ nm, again 15\,\% above the bound for equal discs.

The remaining corrections are smaller. Ligands are not rigid, and a contact diameter 5\,\% smaller raises the bound by $1/0.95^2-1=10.8\,\%$. A film density of 9.0 instead of 9.7 g/cm$^3$ raises it by 7.8\,\%, since the same metal then fills a thicker film. For a square feature of side 100 nm, the edge factor adds 1.2\,\%. Roughness adds area. For a corrugation $h=\sqrt2\,\sigma\sin qx$ with rms height $\sigma$ and small slope, expanding the arc length gives
\begin{equation}
\left\langle\sqrt{1+h'^2}\right\rangle\simeq1+\frac12\langle h'^2\rangle
=1+\frac12\sigma^2q^2,
\end{equation}
because $\langle h'^2\rangle=2\sigma^2q^2\langle\cos^2qx\rangle=\sigma^2q^2$. With $\sigma=0.3$ nm and a wavelength of 20 nm, the extra area is 0.44\,\%. If footprints exclude one another along the surface, the metal deposited per projected area can rise by the same fraction.

The plasma step can break the bound in another way. Precursor left in the gas may be decomposed by the plasma and deposit metal that was never limited by adsorption. At a partial pressure $p=0.1$ Torr and $T=520$ K, a gas layer of height $H=1$ cm above the wafer contains
\begin{equation}
N_g=\frac{pH}{k_BT}=18.6\ \mathrm{nm^{-2}}
\end{equation}
molecules per area, nearly six times the steric limit of 3.208 nm$^{-2}$. In a well-mixed volume, the purge removes gas at a rate proportional to what is left, $dN_g/dt=-N_g/\tau$, so $N_g$ decays as $e^{-t/\tau}$. For $\tau=0.5$ s and a purge of 5 s, $8.4\times10^{-4}$ nm$^{-2}$ remains. Even if all of it went to the wafer, it would add 0.026\,\% of the steric limit. To bring the leftover gas down to 1\,\% of that limit requires
\begin{equation}
t=\tau\ln\frac{18.57}{0.01\times3.208}=3.2\ \mathrm{s}.
\end{equation}
The bound thus presupposes a purge several decay times long.

Growth per cycle in real processes of this kind is of the order of 0.1 nm, as are the limits found here. The agreement is not evidence that steric blocking controls the growth. The fragment diameters and the hydroxyl density are round model values, and a growth per cycle below the steric, immobile-fragment and site limits, at 0.116, 0.091 and 0.090 nm, would not show which of them, if any, is at work. The density of 9.7 g/cm$^3$ is that of nearly dense HfO$_2$; films grown at low temperature can be lighter. The diameters are on the small side. A rough projection of van der Waals spheres gives about 0.30 to 0.46 nm$^2$ for a fragment with two dimethylamido ligands, often elongated, which corresponds to discs of 0.62 to 0.76 nm, and about 0.8 to 0.9 nm for the intact molecule; with $d=0.70$ nm the steric bound would be 0.085 nm. The single, rigid, round footprint is also open to doubt, because real surfaces can hold fragments with different numbers of ligands. In the cases above, the calculated bound rises by 78\,\% if all fragments lose one more ligand and by about 15\,\% if 30\,\% of them do; the area argument alone would give 27\,\%.

The bound can also be read backwards. If a growth per cycle $g$ has been measured and the assumptions hold, (\ref{eq:bound}) requires
\begin{equation}
d\le\left(\frac{2m}{\sqrt3\,g\,n_M}\right)^{1/2}.
\end{equation}
For $g=0.10$ nm, $m=1$ and the metal density above, the footprint diameter can be at most 0.645 nm. This growth exceeds the site and immobile-fragment limits of the example; with $r=2$ it needs at least 5.55 hydroxyl groups per nm$^2$, and for immobile fragments the 0.645 nm limits the landing distance rather than the fragment diameter. If the retained fragment is known to be larger than this, at least one assumption has failed: the fragments may overlap or stack, the film may be less dense, or metal may have arrived by a route other than the adsorbed layer. A longer purge at otherwise fixed settings helps to separate the last case, since metal from leftover gas should decrease with purge time. The numerical output below lists most of the values used here; the others follow from them by the formulas given.

\section*{Calculated quantities}
\begin{verbatim}
PACKING TESTS (disc diameter = 1)
smallest triangle area found        0.4456
lower limit sqrt(3)/4               0.4330
largest circumradius found          0.9994
largest angle found                 115.49 deg
bent triangle: area, circumradius   0.2500, 1.9319
best lattice in scan, discs/area    1.1547
limit 2/sqrt(3), discs/area         1.1547
hexagonal coverage                  0.9069
random jamming coverage, mean of 4  0.547
its lowest and highest run          0.544, 0.554
3x3 square: count, no-edge limit    14, 10.39
3x3 square: limit with edge         18.48
unequal discs: small diameter       0.1547
unequal discs: coverage             0.9503
EXAMPLE INPUTS
diameter two-ligand fragment        0.60 nm
diameter one-ligand fragment        0.45 nm
diameter intact precursor           0.75 nm
metal atoms per molecule            1
film density, formula mass          9.7 g/cm3, 210.484 u
temperature                         520 K
EXAMPLE RESULTS
area per fragment, hexagonal        0.3118 nm2
fragments per area, limit           3.208 per nm2
metal density of film               27.75 per nm3
GPC bound                           0.1156 nm/cycle
GPC bound, converted                1.156 angstrom/cycle
GPC from counted mass               0.1157 nm/cycle
GPC bound from disc area only       0.1274 nm/cycle
GPC from intact size (no bound)     0.0740 nm/cycle
two-metal break-even diameter       0.849 nm
NEGLECTED EFFECTS (GPC in nm/cycle, change of bound)
all fragments lose one more ligand  0.2055, +77.8 %
share 0.30 loses one more ligand    0.1467, +26.9 %
contact diameter 5 % smaller        0.1281, +10.8 %
film density 9.0 g/cm3              0.1246, +7.8 %
random jamming                      0.0698, -39.6 %
5.0 OH per nm2, 2 used each        0.0901, -22.1 %
OH density where limits meet        6.42 per nm2
roughness rms, wavelength           0.3, 20 nm
roughness, extra area               0.44 %
edge term, 100 nm square            1.20 %
precursor pressure, gas gap         0.1 Torr, 1 cm
purge time, decay time              5.0, 0.5 s
gas above wafer before purge        18.57 per nm2
gas above wafer after purge         8.43e-04 per nm2
leftover gas / fragment limit       0.026 %
purge time for 1 % leftover         3.18 s
\end{verbatim}
